# Origin dependence of quadrupole and magnetic dipole transition moments: test program

```python
"""Origin dependence of transition moments.
Result under test, for a new origin at a and orthogonal eigenstates i, f
of a Hamiltonian with a local potential (the law for m' needs this):
  mu' = mu
  Q'_ab = Q_ab - a_a mu_b - a_b mu_a
  m' = m - (i omega/2) a x mu,   omega = (E_f - E_i)/hbar
mu = sum q r, Q_ab = sum q r_a r_b, m = sum q/(2 mass) r x p.
Part 1: electron in a rectangular box, moments by quadrature (SI constants).
Part 2: two coupled particles, moments by diagonalization (hbar = 1).
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.constants import hbar, e, m_e, physical_constants

mu_B = physical_constants["Bohr magneton"][0]
nm = 1e-9

# ---------- Part 1: rectangular box centred on the old origin ----------
sides = np.array([1.0, 0.6])       # nm
shift = np.array([0.3, 0.2])       # nm
nodes, weights = np.polynomial.legendre.leggauss(40)
x, y = np.meshgrid(nodes * sides[0] / 2, nodes * sides[1] / 2, indexing="ij")
area = np.outer(weights, weights) * sides[0] * sides[1] / 4


def box_state(n):
    """Wavefunction and its two derivatives on the grid (nm units)."""
    kx, ky = np.pi * np.array(n) / sides
    norm = 2 / np.sqrt(sides[0] * sides[1])
    ax, ay = kx * (x + sides[0] / 2), ky * (y + sides[1] / 2)
    return (norm * np.sin(ax) * np.sin(ay),
            norm * kx * np.cos(ax) * np.sin(ay),
            norm * ky * np.sin(ax) * np.cos(ay))


def box_energy(n, mass):
    """Kinetic energy in joule from the squared gradient."""
    _, dx, dy = box_state(n)
    return hbar**2 / (2 * mass) * np.sum(area * (dx**2 + dy**2)) / nm**2


def box_moments(n_final, origin, mass):
    """mu (e nm), Q (e nm^2), m_z (Bohr magnetons) from (1,1) to n_final."""
    f = box_state(n_final)[0]
    g, gx, gy = box_state((1, 1))
    r = [x - origin[0], y - origin[1]]
    mu = np.array([-np.sum(area * f * c * g) for c in r])
    quad = np.array([[-np.sum(area * f * c * d * g) for d in r] for c in r])
    ang = -1j * hbar * np.sum(area * f * (r[0] * gy - r[1] * gx))
    return mu, quad, -e / (2 * mass) * ang / mu_B


def show(value):
    return f"{round(float(value), 5) + 0.0:.5f}"


print("box sides (nm):", sides[0], sides[1])
print("origin shift a (nm):", shift[0], shift[1])
cases = [("A (1,1)->(2,1), electron mass", (2, 1), m_e),
         ("A (1,1)->(2,1), doubled mass", (2, 1), 2 * m_e),
         ("B (1,1)->(2,2), electron mass", (2, 2), m_e)]
changes = []
for name, n_final, mass in cases:
    gap = box_energy(n_final, mass) - box_energy((1, 1), mass)
    omega = gap / hbar
    mu0, q0, m0 = box_moments(n_final, (0, 0), mass)
    mu1, q1, m1 = box_moments(n_final, shift, mass)
    dq = -np.outer(shift, mu0) - np.outer(mu0, shift)
    cross = (shift[0] * mu0[1] - shift[1] * mu0[0]) * e * nm**2
    dm = -0.5j * omega * cross / mu_B
    assert np.allclose(mu1, mu0, atol=1e-11)
    assert np.allclose(q1 - q0, dq, atol=1e-11)
    assert abs(m1 - m0 - dm) < 1e-8
    changes.append((q1 - q0, m1 - m0, omega))
    print("transition", name)
    print("  energy (eV):", show(gap / e), f" omega (rad/s): {omega:.5e}")
    print("  mu_x, mu_y (e nm):", show(mu0[0]), show(mu0[1]))
    for label, q, m in (("centre ", q0, m0), ("shifted", q1, m1)):
        print(f"  {label} Q_xx, Q_xy, Q_yy (e nm^2):",
              show(q[0, 0]), show(q[0, 1]), show(q[1, 1]))
        print(f"  {label} m_z/i (Bohr magnetons):", show(m.imag))
    print("  formula change of Q_xx, Q_xy (e nm^2):",
          show(dq[0, 0]), show(dq[0, 1]))
    print("  formula change of m_z/i (Bohr magnetons):", show(dm.imag))
# frequency enters the magnetic change only
assert abs(changes[1][2] / changes[0][2] - 0.5) < 1e-10
assert np.allclose(changes[0][0], changes[1][0], atol=1e-11)
assert abs(changes[1][1] / changes[0][1] - 0.5) < 1e-8
# with mu = 0 nothing changes although the moments themselves are nonzero
assert abs(q0[0, 1]) > 1e-3 and abs(m0) > 1e-2
assert np.allclose(q1, q0, atol=1e-11) and abs(m1 - m0) < 1e-8

# ---------- Part 2: particle 1 in space, particle 2 on a rail along z ----
charges, masses = (-1.0, 0.6), (1.0, 1.5)
rail = (0.8, -0.5)
a = np.array([1.2, -0.9, 0.7])


def solve(size, nonlocal_strength=0.0):
    """Lowest states in an oscillator product basis, with r and gradient."""
    X, X2, X4, D, D2 = [], [], [], [], []
    for beta in (1.15, 1.30, 1.45, 1.35):
        low = np.diag(np.sqrt(np.arange(1.0, size + 4)), 1)
        pos = (low + low.T) / np.sqrt(2 * beta)
        der = (low - low.T) * np.sqrt(beta / 2)
        powers = (pos, pos @ pos, pos @ pos @ pos @ pos, der, der @ der)
        for store, matrix in zip((X, X2, X4, D, D2), powers):
            store.append(matrix[:size, :size])

    def op(factors):
        out = sp.identity(1, format="csr")
        for mode in range(4):
            block = factors.get(mode, np.eye(size))
            out = sp.kron(out, sp.csr_matrix(block), format="csr")
        return out

    H = sp.csr_matrix((size**4, size**4))
    for mode, spring in enumerate((1.0, 1.4, 1.9, 1.2)):
        mass = masses[0] if mode < 3 else masses[1]
        H = H + op({mode: -D2[mode] / (2 * mass) + spring * X2[mode] / 2})
        if mode < 3:
            H = H + 0.05 * op({mode: X4[mode]})
    for g, i, j in ((0.2, 0, 1), (0.15, 1, 2), (-0.1, 0, 2), (0.25, 0, 3)):
        H = H + g * op({i: X[i], j: X[j]})
    H = H + 0.1 * op({0: X[0], 1: X[1], 2: X[2]})
    H = H + 0.1 * op({0: X2[0], 3: X[3]})
    if nonlocal_strength:
        projector = np.zeros((size, size))
        projector[0, 0] = 1.0
        H = H + nonlocal_strength * op({0: projector})
    start = np.ones(size**4)
    energy, states = eigsh(H, k=4, which="SA", v0=start, tol=1e-11)
    order = np.argsort(energy)
    one = sp.identity(size**4, format="csr")
    zero = sp.csr_matrix((size**4, size**4))
    r = [[op({c: X[c]}) for c in range(3)],
         [rail[0] * one, rail[1] * one, op({3: X[3]})]]
    grad = [[op({c: D[c]}) for c in range(3)],
            [zero, zero, op({3: D[3]})]]
    return energy[order], states[:, order], r, grad


def moments(solution, final, origin):
    """Transition moments from the ground state, from their definitions."""
    _, states, r, grad = solution
    f, g = states[:, final], states[:, 0]
    mu, quad, mag = np.zeros(3), np.zeros((3, 3)), np.zeros(3, complex)
    for q, mass, pos, der in zip(charges, masses, r, grad):
        rf = np.array([pos[c] @ f - origin[c] * f for c in range(3)])
        rg = np.array([pos[c] @ g - origin[c] * g for c in range(3)])
        pg = -1j * np.array([der[c] @ g for c in range(3)])
        t = rf @ pg.T
        mu += q * (rg @ f)
        quad += q * (rf @ rg.T)
        mag += q / (2 * mass) * np.array(
            [t[1, 2] - t[2, 1], t[2, 0] - t[0, 2], t[0, 1] - t[1, 0]])
    return mu, quad, mag


def magnetic_error(solution):
    """Largest deviation from the magnetic shift law, two transitions."""
    worst = 0.0
    for final in (1, 2):
        omega = solution[0][final] - solution[0][0]
        mu, _, m_old = moments(solution, final, np.zeros(3))
        m_new = moments(solution, final, a)[2]
        error = m_new - m_old + 0.5j * omega * np.cross(a, mu)
        worst = max(worst, np.max(np.abs(error)))
    return worst


small, large = solve(5), solve(10)
error_small, error_large = magnetic_error(small), magnetic_error(large)
error_nonlocal = magnetic_error(solve(10, 0.3))
# the remaining error of the large basis is due to its truncation
assert error_large < 3e-4 and error_large < error_small / 10
assert error_nonlocal > 0.01

omega = large[0][1] - large[0][0]
mu0, q0, m0 = moments(large, 1, np.zeros(3))
mu1, q1, m1 = moments(large, 1, a)
sym = np.outer(a, mu0) + np.outer(mu0, a)
assert np.allclose(mu1, mu0, atol=1e-8)
assert np.allclose(q1, q0 - sym, atol=1e-8)


def traceless(q):
    return 0.5 * (3 * q - np.eye(3) * np.trace(q))


assert np.allclose(traceless(q1) - traceless(q0),
                   -1.5 * sym + np.eye(3) * (a @ mu0), atol=1e-8)
R0, R1 = (mu0 @ m0).imag, (mu1 @ m1).imag
assert np.max(np.abs(m1 - m0)) > 0.05 and abs(R1 - R0) < 3e-4

# absorption amplitude of a plane wave, expanded about either origin, in the
# form that follows from the A.p coupling only at resonance (frequency = omega)
pol = mu0 / np.linalg.norm(mu0)
direction = a - (a @ pol) * pol
direction /= np.linalg.norm(direction)


def amplitude_gap(k_size, frequency):
    k = k_size * direction
    B = np.cross(k, pol) / frequency
    values = []
    for origin, mu, q, m in ((np.zeros(3), mu0, q0, m0), (a, mu1, q1, m1)):
        phase = np.exp(1j * (k @ origin))
        values.append(-phase * (mu @ pol + 0.5j * (k @ q @ pol) + m @ B))
    return abs(values[1] - values[0])


ratio_on = amplitude_gap(0.01, omega) / amplitude_gap(0.005, omega)
ratio_off = (amplitude_gap(0.01, 1.3 * omega)
             / amplitude_gap(0.005, 1.3 * omega))
assert 3.6 < ratio_on < 4.4      # only second order in k is left
assert ratio_off < 2.5           # first-order term from using the resonant form off resonance

print("two-particle model, hbar = 1, model units")
print("  omega:", show(omega), " mu:", *[show(v) for v in mu0])
print("  m/i old origin:", *[show(v) for v in m0.imag])
print("  m/i new origin:", *[show(v) for v in m1.imag])
print("  rotational strength old, new:", show(R0), show(R1))
print(f"  magnetic law error, 5 functions per mode: {error_small:.1e}")
print(f"  magnetic law error, 10 functions per mode: {error_large:.1e}")
print(f"  magnetic law error, nonlocal potential: {error_nonlocal:.1e}")
print(f"  amplitude mismatch ratio on k halving, resonant: {ratio_on:.2f}")
print(f"  same ratio, frequency 1.3 omega: {ratio_off:.2f}")
print("tests ok")
```

Printed output:

```
box sides (nm): 1.0 0.6
origin shift a (nm): 0.3 0.2
transition A (1,1)->(2,1), electron mass
  energy (eV): 1.12809  omega (rad/s): 1.71387e+15
  mu_x, mu_y (e nm): 0.18013 0.00000
  centre  Q_xx, Q_xy, Q_yy (e nm^2): 0.00000 0.00000 0.00000
  centre  m_z/i (Bohr magnetons): 0.00000
  shifted Q_xx, Q_xy, Q_yy (e nm^2): -0.10808 -0.03603 0.00000
  shifted m_z/i (Bohr magnetons): 0.53333
  formula change of Q_xx, Q_xy (e nm^2): -0.10808 -0.03603
  formula change of m_z/i (Bohr magnetons): 0.53333
transition A (1,1)->(2,1), doubled mass
  energy (eV): 0.56405  omega (rad/s): 8.56936e+14
  mu_x, mu_y (e nm): 0.18013 0.00000
  centre  Q_xx, Q_xy, Q_yy (e nm^2): 0.00000 0.00000 0.00000
  centre  m_z/i (Bohr magnetons): 0.00000
  shifted Q_xx, Q_xy, Q_yy (e nm^2): -0.10808 -0.03603 0.00000
  shifted m_z/i (Bohr magnetons): 0.26667
  formula change of Q_xx, Q_xy (e nm^2): -0.10808 -0.03603
  formula change of m_z/i (Bohr magnetons): 0.26667
transition B (1,1)->(2,2), electron mass
  energy (eV): 4.26168  omega (rad/s): 6.47462e+15
  mu_x, mu_y (e nm): 0.00000 0.00000
  centre  Q_xx, Q_xy, Q_yy (e nm^2): 0.00000 -0.01947 0.00000
  centre  m_z/i (Bohr magnetons): -0.51236
  shifted Q_xx, Q_xy, Q_yy (e nm^2): 0.00000 -0.01947 0.00000
  shifted m_z/i (Bohr magnetons): -0.51236
  formula change of Q_xx, Q_xy (e nm^2): 0.00000 0.00000
  formula change of m_z/i (Bohr magnetons): 0.00000
two-particle model, hbar = 1, model units
  omega: 0.84131  mu: 0.30322 -0.07100 0.37465
  m/i old origin: -0.07261 -0.11596 0.00015
  m/i new origin: 0.04832 -0.01613 -0.07881
  rotational strength old, new: -0.01373 -0.01373
  magnetic law error, 5 functions per mode: 3.3e-04
  magnetic law error, 10 functions per mode: 2.0e-07
  magnetic law error, nonlocal potential: 6.9e-02
  amplitude mismatch ratio on k halving, resonant: 4.00
  same ratio, frequency 1.3 omega: 2.00
tests ok
```
